# Does switching a light-matter coupling define the same model in every gauge?: a numerical check

```python
"""
Result under test: a coupling switched by s(t) is one model in all gauges only
if the gauge-transformed Hamiltonian contains the term -alpha*(ds/dt)*x*A.

One electron of charge -1 in V(x)=v2*x^2+v4*x^4 meets one mode A=A0*(a+a^dagger).
alpha=0: Coulomb gauge; alpha=1: dipole gauge; U=exp(i*alpha*s*x*A).
Units: energy eV, length angstrom, time hbar/eV, wave number k and A0 1/angstrom.
K=hbar^2/m. 'complete' keeps the derivative term and 'naive' drops it.
g,e: lowest two electron states; the second state label is the photon number.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.special import erf

K = const.hbar**2 / const.m_e / const.e / const.angstrom**2
HARTREE = const.physical_constants["Hartree energy in eV"][0]
v2, v4 = 1.0, 1.0
photon_energy = 3.0
A_main, A_weak, A_strong = 0.05, 0.005, 0.3
tau_main = 0.2

# Electron eigenstates from a large oscillator basis
n_basis, length = 90, 0.7
lower = np.diag(np.sqrt(np.arange(1, n_basis)), 1)
x_big = length * (lower + lower.T) / np.sqrt(2)
k_big = 1j * (lower.T - lower) / (np.sqrt(2) * length)
x2_big = x_big @ x_big
h_big = (K / 2 * (k_big @ k_big)).real + v2 * x2_big + v4 * x2_big @ x2_big
levels, vectors = np.linalg.eigh(h_big)
x_all = vectors.T @ x_big @ vectors
k_all = vectors.T @ k_big @ vectors
x2_all = vectors.T @ x2_big @ vectors
gap = levels[1] - levels[0]
x_eg = abs(x_all[1, 0])
x2_g = x2_all[0, 0]
assert abs(k_all[1, 0] - 1j * gap * x_all[1, 0] / K) < 1e-8


class SwitchedMode:
    """Electron and mode; energies are counted from the uncoupled |g,0>."""

    def __init__(self, omega, A0, n_el=12, n_ph=8):
        self.omega, self.A0 = omega, A0
        self.shape = (n_el, n_ph)
        self.x = x_all[:n_el, :n_el]
        self.k = k_all[:n_el, :n_el]
        self.x2 = x2_all[:n_el, :n_el]
        a = np.diag(np.sqrt(np.arange(1, n_ph)), 1)
        self.X = a + a.T
        self.X2 = self.X @ self.X
        self.D = 1j * (a - a.T)
        self.free = (levels[:n_el, None] - levels[0]
                     + omega * np.arange(n_ph)[None, :])

    def state(self, electron, photons):
        psi = np.zeros(self.shape, complex)
        psi[electron, photons] = 1
        return psi

    def apply(self, psi, s, sdot, alpha, derivative):
        """H psi; derivative is the coefficient of -(ds/dt)*x*A."""
        A0, w, rest = self.A0, self.omega, 1 - alpha
        out = self.free * psi
        if rest != 0:
            out = out + rest * s * A0 * K * (self.k @ psi @ self.X)
            out = out + (rest * s * A0)**2 * K / 2 * (psi @ self.X2)
        if alpha != 0:
            out = out + alpha * s * w * A0 * (self.x @ psi @ self.D.T)
            out = out + w * (alpha * s * A0)**2 * (self.x2 @ psi)
        if derivative != 0:
            out = out - derivative * sdot * A0 * (self.x @ psi @ self.X)
        return out

    def evolve(self, start, alpha, derivative, switch, t0, t1, step):
        def rhs(t, y):
            s, sdot = switch(t)
            psi = y.reshape(self.shape)
            return -1j * self.apply(psi, s, sdot, alpha, derivative).ravel()
        run = solve_ivp(rhs, (t0, t1), start.ravel(), method="DOP853",
                        rtol=1e-9, atol=1e-12, max_step=step, t_eval=[t1])
        assert run.success
        return run.y[:, -1].reshape(self.shape)

    def pulse(self, start, alpha, derivative, tau, end=7.0):
        return self.evolve(start, alpha, derivative, gaussian(tau),
                           -7 * tau, end * tau, tau / 4)

    def matrix(self, s, alpha):
        size = self.shape[0] * self.shape[1]
        columns = [self.apply(unit.reshape(self.shape), s, 0, alpha, 0).ravel()
                   for unit in np.eye(size)]
        return np.array(columns).T


def gaussian(tau):
    def switch(t):
        s = np.exp(-t**2 / (2 * tau**2))
        return s, -t / tau**2 * s
    return switch


def spectrum_of_pulse(frequency, tau):
    return tau * np.sqrt(2 * np.pi) * np.exp(-(frequency * tau)**2 / 2)


def pair_first_order(alpha, A0, tau):
    """Naive-model probability of |g,0> -> |e,1> to lowest order."""
    factor = (1 - alpha) * gap - alpha * photon_energy
    return (factor * x_eg * A0
            * spectrum_of_pulse(gap + photon_energy, tau))**2


print("INPUTS")
print(f"v2 = {v2:.1f} eV/A^2, v4 = {v4:.1f} eV/A^4")
print(f"photon energy = {photon_energy:.1f} eV")
print(f"A0 main, weak, strong = {A_main}, {A_weak}, {A_strong} 1/A")
print(f"pulse width tau = {tau_main} hbar/eV")
print("ELECTRON")
print(f"hbar^2/m = {K:.4f} eV A^2")
print(f"gap = {gap:.4f} eV, |x_eg| = {x_eg:.4f} A")
print(f"<x^2> in g = {x2_g:.4f} A^2")

# Final pair probability in several gauges, with and without the derivative
system = SwitchedMode(photon_energy, A_main)
ground = system.state(0, 0)
alpha_zero = gap / (gap + photon_energy)
reference = abs(system.pulse(ground, 0, 0, tau_main)[1, 1])**2
print("PROBABILITY OF |g,0> -> |e,1>, main A0")
print(f"Coulomb gauge: {reference:.5e}")
print(f"alpha* = {alpha_zero:.4f}")
print("alpha, complete, naive, naive first order")
for alpha in (0.5, alpha_zero, 1.0):
    complete = abs(system.pulse(ground, alpha, alpha, tau_main)[1, 1])**2
    naive = abs(system.pulse(ground, alpha, 0, tau_main)[1, 1])**2
    formula = pair_first_order(alpha, A_main, tau_main)
    assert abs(complete / reference - 1) < 1e-4
    assert abs(naive / reference - 1) > 0.1
    if alpha == alpha_zero:
        assert naive < 1e-2 * reference
    print(f"{alpha:.4f}  {complete:.5e}  {naive:.3e}  {formula:.3e}")
print(f"Coulomb first order: {pair_first_order(0, A_main, tau_main):.5e}")

# Weak coupling: to first order the ratio does not depend on the pulse width
weak = SwitchedMode(photon_energy, A_weak)
ground = weak.state(0, 0)
expected_ratio = (photon_energy / gap)**2
print("PULSE WIDTH SCAN, weak A0")
print(f"(photon energy/gap)^2 = {expected_ratio:.4f}")
print("tau (hbar/eV), Coulomb, naive dipole, ratio")
for tau in (0.1, 0.2, 0.3):
    p_c = abs(weak.pulse(ground, 0, 0, tau)[1, 1])**2
    p_n = abs(weak.pulse(ground, 1, 0, tau)[1, 1])**2
    # Tolerance covers the neglected third-order amplitude
    assert abs(p_c / pair_first_order(0, A_weak, tau) - 1) < 1e-2
    assert abs(p_n / pair_first_order(1, A_weak, tau) - 1) < 1e-2
    assert abs(p_n / p_c / expected_ratio - 1) < 1e-2
    print(f"{tau:.1f}  {p_c:.3e}  {p_n:.3e}  {p_n / p_c:.4f}")

# Photon absorption off and on resonance
print("ABSORPTION |g,1> -> |e,0>, weak A0")
print("photon energy (eV), Coulomb, naive dipole, ratio")
for omega in (photon_energy, gap):
    trial = SwitchedMode(omega, A_weak)
    start = trial.state(0, 1)
    p_c = abs(trial.pulse(start, 0, 0, tau_main)[1, 0])**2
    p_n = abs(trial.pulse(start, 1, 0, tau_main)[1, 0])**2
    first = (gap * x_eg * A_weak
             * spectrum_of_pulse(gap - omega, tau_main))**2
    assert abs(p_c / first - 1) < 1e-2
    assert abs(p_n / p_c / (omega / gap)**2 - 1) < 1e-2
    print(f"{omega:.4f}  {p_c:.3e}  {p_n:.3e}  {p_n / p_c:.4f}")

# Strong coupling: whole states, not only lowest-order probabilities
strong = SwitchedMode(photon_energy, A_strong, 16, 14)
ground = strong.state(0, 0)
coulomb = strong.pulse(ground, 0, 0, tau_main)
dipole = strong.pulse(ground, 1, 1, tau_main)
naive = strong.pulse(ground, 1, 0, tau_main)
driven = strong.pulse(ground, 0, -1, tau_main)
error_complete = np.linalg.norm(dipole - coulomb)
error_driven = np.linalg.norm(naive - driven)
difference_naive = np.linalg.norm(naive - coulomb)
assert error_complete < 1e-5
assert error_driven < 1e-5
assert difference_naive > 1e-2
print("FINAL STATES, strong A0 (norm of difference)")
print(f"complete dipole - Coulomb: {error_complete:.1e}")
print(f"naive dipole - Coulomb: {difference_naive:.4f}")
print(f"naive dipole - (Coulomb + sdot*x*A): {error_driven:.1e}")
print("leaving |g,0>: Coulomb, complete, naive")
print("  ".join(f"{1 - abs(psi[0, 0])**2:.5f}"
                for psi in (coulomb, dipole, naive)))

# During the pulse the states are linked by U, and a^dagger a changes meaning
mid_c = strong.pulse(ground, 0, 0, tau_main, end=1.0)
mid_d = strong.pulse(ground, 1, 1, tau_main, end=1.0)
s_mid = gaussian(tau_main)(tau_main)[0]
U = expm(1j * s_mid * A_strong * np.kron(strong.x, strong.X))
mid_error = np.linalg.norm(U @ mid_c.ravel() - mid_d.ravel())
assert mid_error < 1e-5
numbers = np.arange(strong.shape[1])
n_c = np.sum(abs(mid_c)**2 * numbers)
n_d = np.sum(abs(mid_d)**2 * numbers)
assert abs(n_c - n_d) > 1e-3
print("DURING THE PULSE, t = tau, strong A0")
print(f"s = {s_mid:.4f}, norm of U psi_C - psi_D = {mid_error:.1e}")
print(f"<a^dagger a>: Coulomb {n_c:.5f}, dipole {n_d:.5f}")

# Constant coupling: no derivative term is needed
spectrum_c = np.linalg.eigvalsh(strong.matrix(1, 0))[:4]
spectrum_d = np.linalg.eigvalsh(strong.matrix(1, 1))[:4]
spectrum_error = np.max(abs(spectrum_c - spectrum_d))
assert spectrum_error < 1e-5
print("CONSTANT s = 1, strong A0")
print(f"lowest level, Coulomb: {spectrum_c[0]:.6f} eV")
print(f"lowest level, dipole: {spectrum_d[0]:.6f} eV")
print(f"largest error in four levels: {spectrum_error:.1e} eV")

# Rapid switching on, compared with the sudden limit
ramp = 0.002


def step_on(t):
    return ((1 + erf(t / ramp)) / 2,
            np.exp(-(t / ramp)**2) / (ramp * np.sqrt(np.pi)))


ground = system.state(0, 0)
energy_complete = K * A_main**2 / 2
energy_naive = photon_energy * A_main**2 * x2_g
print("ENERGY GAIN ON RAPID SWITCHING, main A0")
print(f"ramp width = {ramp} hbar/eV")
for name, alpha, derivative, limit in (
        ("Coulomb", 0, 0, energy_complete),
        ("complete dipole", 1, 1, energy_complete),
        ("naive dipole", 1, 0, energy_naive)):
    psi = system.evolve(ground, alpha, derivative, step_on,
                        -6 * ramp, 6 * ramp, ramp / 4)
    energy = np.vdot(psi, system.apply(psi, 1, 0, alpha, 0)).real
    # Tolerance covers the finite width of the ramp
    assert abs(energy / limit - 1) < 2e-2
    print(f"{name}: {energy:.6f} eV, sudden limit {limit:.6f} eV")
print(f"sudden limits: {energy_complete / HARTREE:.3e} (complete), "
      f"{energy_naive / HARTREE:.3e} (naive) hartree")

print("no test failed")
```

Running it gives:

```
INPUTS
v2 = 1.0 eV/A^2, v4 = 1.0 eV/A^4
photon energy = 3.0 eV
A0 main, weak, strong = 0.05, 0.005, 0.3 1/A
pulse width tau = 0.2 hbar/eV
ELECTRON
hbar^2/m = 7.6200 eV A^2
gap = 7.5023 eV, |x_eg| = 0.7101 A
<x^2> in g = 0.5052 A^2
PROBABILITY OF |g,0> -> |e,1>, main A0
Coulomb gauge: 2.14993e-04
alpha* = 0.7143
alpha, complete, naive, naive first order
0.5000  2.14993e-04  1.944e-05  1.948e-05
0.7143  2.14993e-04  2.012e-10  3.032e-36
1.0000  2.14993e-04  3.423e-05  3.459e-05
Coulomb first order: 2.16308e-04
PULSE WIDTH SCAN, weak A0
(photon energy/gap)^2 = 0.1599
tau (hbar/eV), Coulomb, naive dipole, ratio
0.1  1.479e-05  2.365e-06  0.1599
0.2  2.163e-06  3.458e-07  0.1599
0.3  1.959e-08  3.131e-09  0.1598
ABSORPTION |g,1> -> |e,0>, weak A0
photon energy (eV), Coulomb, naive dipole, ratio
3.0000  7.925e-05  1.267e-05  0.1599
7.5023  1.783e-04  1.783e-04  1.0000
FINAL STATES, strong A0 (norm of difference)
complete dipole - Coulomb: 1.3e-10
naive dipole - Coulomb: 0.1302
naive dipole - (Coulomb + sdot*x*A): 5.6e-11
leaving |g,0>: Coulomb, complete, naive
0.00897  0.00897  0.00141
DURING THE PULSE, t = tau, strong A0
s = 0.6065, norm of U psi_C - psi_D = 1.9e-10
<a^dagger a>: Coulomb 0.03058, dipole 0.00921
CONSTANT s = 1, strong A0
lowest level, Coulomb: 0.096743 eV
lowest level, dipole: 0.096743 eV
largest error in four levels: 1.2e-13 eV
ENERGY GAIN ON RAPID SWITCHING, main A0
ramp width = 0.002 hbar/eV
Coulomb: 0.009523 eV, sudden limit 0.009525 eV
complete dipole: 0.009523 eV, sudden limit 0.009525 eV
naive dipole: 0.003789 eV, sudden limit 0.003789 eV
sudden limits: 3.500e-04 (complete), 1.392e-04 (naive) hartree
no test failed
```
